# The uniform-field assumption behind the barrier–ideality line

Dear colleague,

The line you want to draw through your Ag/n-Si(111) diodes, with idealities $n$ from 1.01 to 1.2, is

$$\phi_{\rm eff}=\phi_{\rm hom}-s\,V_{bb}\,(n-n_{\rm if}).$$

It assumes that electrons cross a low-barrier patch so close to the metal that the depletion field there still has its interface value. If that assumption is dropped and the patches are kept small, the lowering becomes

$$\phi_{\rm hom}-\phi_{\rm eff}=V_{bb}\left[s\,y-(s-1)\,y^2\right],\qquad y=\frac1{n_{\rm if}}-\frac1n .$$

Below I derive both forms, and then put numbers on the difference for a model of your set.

## Conventions and premises

Barriers are energies divided by the elementary charge $q$, so they are in volts, and they are counted from the Fermi level of the metal. $V$ is the forward bias. $V_{bb}$ is the band bending under the homogeneous part of the contact at that bias, so $dV_{bb}/dV=-1$. The coordinate $z$ runs from the interface into the silicon.

With $\beta=q/k_BT$, the current is taken as

$$I=I_0\,e^{-\beta\phi_{\rm eff}}\,e^{\beta V}\left(1-e^{-\beta V}\right),$$

where $I_0$ does not depend on bias. The ideality is read from the slope of $\ln[I/(1-e^{-\beta V})]$, which equals $\beta/n$. Hence

$$\frac1n=1-\frac{d\phi_{\rm eff}}{dV}=1+\frac{d\phi_{\rm eff}}{dV_{bb}} .$$

The barrier and the ideality of a diode refer to the same bias, and $V_{bb}$ is the same for all diodes.

The other premises are these:

- Each diode conducts through one type of patch, and $\phi_{\rm eff}$ is the height of the potential pass in front of it.
- The donor density $N$ is uniform, and the depletion charge is the same with and without the patch.
- The patch is small compared with the depth of the pass.
- The image-force lowering $\Delta\phi_{\rm if}$ is added to the patch lowering. The symbol $\phi_{\rm hom}$ therefore means the homogeneous barrier with the image force already included. The barrier without it is $\phi_{\rm hom}+\Delta\phi_{\rm if}$.

The last two premises return at the end of this letter.

## The line, and where the assumption enters

Let the interface potential be lowered by $\Delta$ inside a disc of radius $R_0$. In the half-space beyond a plane held at fixed potential, the disc contributes on its axis

$$-\Delta\left(1-\frac{z}{\sqrt{z^2+R_0^2}}\right)\;\to\;-\frac{\Delta R_0^2}{2z^2}\qquad(z\gg R_0).$$

A strip of width $L_0$ contributes above its centre line

$$-\frac{2\Delta}{\pi}\arctan\frac{L_0}{2z}\;\to\;-\frac{\Delta L_0}{\pi z}\qquad(z\gg L_0).$$

Both limits have the form $-P/z^k$, with $k=2$ for discs and $k=1$ for strips.

The depletion layer has width $W=\sqrt{2\varepsilon_s V_{bb}/(qN)}$, where $\varepsilon_s$ is the permittivity of silicon. Its field at the interface is $F=2V_{bb}/W$, which grows as $V_{bb}^{1/2}$.

**This is where the assumption enters:** the band edge is written as a straight ramp, $\phi_{\rm hom}-Fz$. The lowering $\delta=\phi_{\rm hom}-\phi_{\rm eff}$ is then the minimum over $z$ of

$$Fz+\frac{P}{z^k}.$$

At the minimum $F=kP/z^{k+1}$, so $P/z^k=Fz/k$ and

$$\delta=\left(1+\frac1k\right)Fz\;\propto\;F^{k/(k+1)}\;\propto\;V_{bb}^{1/s},\qquad s=2+\frac2k .$$

This gives $s=3$ for discs and $s=4$ for strips. A power law with exponent $1/s$ obeys

$$\frac{d\delta}{dV_{bb}}=\frac{\delta}{sV_{bb}} .$$

The image force acts in the same way. Its lowering is $\Delta\phi_{\rm if}=\sqrt{qF/(4\pi\varepsilon_s)}$, which grows as $V_{bb}^{1/4}$. On a patch-free contact it therefore gives

$$\frac1{n_{\rm if}}=1-\frac{\Delta\phi_{\rm if}}{4V_{bb}},\qquad n_{\rm if}\simeq1+\frac{\Delta\phi_{\rm if}}{4V_{bb}} .$$

Adding the two bias dependences gives $1-1/n=\Delta\phi_{\rm if}/(4V_{bb})+\delta/(sV_{bb})$, that is

$$\delta=s\,V_{bb}\,y .$$

To first order in the small quantities $n-1$ and $n_{\rm if}-1$, $y$ equals $n-n_{\rm if}$. This is your line, and at $n=n_{\rm if}$ it returns $\phi_{\rm hom}$.

A Gaussian spread of disc strengths fits the same scheme. Write the lowering of one disc as $gV_{bb}^{1/3}$, and weight $g$ by $e^{-g^2/2\sigma^2}$. Extend the linear law to both signs of $g$, and let the conducting area be independent of $g$. The average of $e^{\beta gV_{bb}^{1/3}}$ is then $e^{\beta^2\sigma^2V_{bb}^{2/3}/2}$. The effective lowering $\beta\sigma^2V_{bb}^{2/3}/2$ has exponent $2/3$, so $s=3/2$. The correction that follows is for a single patch type.

## Dropping the uniform field

With uniform doping the band edge is a parabola, not a ramp. The lowering is now the value of

$$\delta(z)=V_{bb}-V_{bb}\left(1-\frac zW\right)^2+\frac{P}{z^k}$$

at its minimum nearest the interface. Let that minimum lie at $z_m$, and put $x=z_m/W$.

**Step 1: the ideality measures the depth of the pass.** At the minimum $\delta$ is stationary in $z$, so its total derivative with respect to $V_{bb}$ equals the partial derivative at fixed $z$. Since $W=\sqrt{aV_{bb}}$ with $a=2\varepsilon_s/(qN)$,

$$V_{bb}\left(1-\frac zW\right)^2=\left(\sqrt{V_{bb}}-\frac{z}{\sqrt a}\right)^2 ,$$

and the derivative of this at fixed $z$ is $1-z/W$. Therefore

$$\frac{d\delta}{dV_{bb}}=1-(1-x)=x .$$

With the image-force part added as before, $1-1/n=\Delta\phi_{\rm if}/(4V_{bb})+x$, and so

$$x=\frac1{n_{\rm if}}-\frac1n=y .$$

The reciprocal ideality, counted from its image-force value, is the depth of the patch pass in units of the depletion width.

**Step 2: the height of the pass.** Stationarity in $z$ requires

$$\frac{2V_{bb}}{W}(1-x)=\frac{kP}{z_m^{k+1}}\quad\Rightarrow\quad\frac{P}{z_m^k}=\frac2k\,V_{bb}\,x(1-x).$$

The factor $1-x$ is the fall of the field between interface and pass, which the ramp left out. Inserting this into $\delta$ gives

$$\frac{\delta}{V_{bb}}=2x-x^2+\frac2k\,x(1-x)=s\,x-(s-1)\,x^2 .$$

For discs this is $3y-2y^2$, and for strips $4y-3y^2$. The first correction to the lowering is thus $-(s-1)V_{bb}y^2$, and within these premises no higher power of $y$ follows it. Its sign is that of a raised barrier: at a given ideality, the pass lies higher than the uniform-field formula says.

**Step 3: back to $n$.** Your plot uses $n$, not $1/n$. With $n_{\rm if}$ set to 1 for clarity, $y=(n-1)-(n-1)^2+\dots$, and

$$\frac{\delta}{V_{bb}}=s\,(n-1)-(2s-1)\,(n-1)^2+\dots$$

Of the coefficient $2s-1$, the part $s$ comes from replacing $1/n$ by its linear expansion, and the part $s-1$ comes from the field. For discs these are 3 and 2. The first part disappears if you plot against $1/n$. The second does not.

## Size for your diodes

I take a model of your set at 300 K, with an assumed band bending of 0.5 V and an assumed donor density of 10¹⁵ cm⁻³. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute), used for the depletion layer and for the image force alike. The model then has

- $W$ = 804 nm,
- $\Delta\phi_{\rm if}$ = 12.4 mV,
- $n_{\rm if}$ = 1.0062.

The table lists the uniform-field lowering $sV_{bb}y$ and the amount $(s-1)V_{bb}y^2$ to be subtracted from it.

| $n$ | $y$ | discs: $3V_{bb}y$ (mV) | discs: $2V_{bb}y^2$ (mV) | strips: $4V_{bb}y$ (mV) | strips: $3V_{bb}y^2$ (mV) |
|---|---|---|---|---|---|
| 1.01 | 0.00372 | 5.57 | 0.0138 | 7.43 | 0.0207 |
| 1.05 | 0.0414 | 62.1 | 1.72 | 82.9 | 2.58 |
| 1.1 | 0.0847 | 127 | 7.18 | 169 | 10.8 |
| 1.2 | 0.160 | 241 | 25.8 | 321 | 38.6 |

At $n$ = 1.2 the pass of a disc lies 129 nm deep, and the correction is 10.7 percent of the uniform-field lowering.

What matters for you is the extrapolated barrier. Suppose first that you plot against $1/n$, with diodes spread evenly in $y$ between $y_1$ and $y_2$. A least-squares line through $\delta/V_{bb}=sy-(s-1)y^2$ has

$$\text{slope}=s-(s-1)(y_1+y_2),\qquad \text{value at }y=0:\;\;(s-1)\,\frac{y_1^2+4y_1y_2+y_2^2}{6}.$$

The true lowering at $y=0$ is zero, so the fitted homogeneous barrier comes out too low by $V_{bb}$ times the second expression. For discs over your range this is 4.69 mV, and the slope is 2.67 instead of 3.

Now plot against $n$, with the diodes spread evenly in $n$. Least squares is linear in the data, so the error splits into the two parts found in step 3. For discs the line extrapolated to $n_{\rm if}$ is too low by 12.3 mV. Of this, 4.24 mV comes from the uniform-field assumption and 8.01 mV from using $n$ in place of $1/n$. The fitted slope is 2.19 $V_{bb}$ instead of $3V_{bb}$, so the slope divided by $V_{bb}$ should not be read as $s$.

## How far the two kept premises matter

**Patch size.** A disc of finite depth $\Delta$ needs a finite radius to place its pass at depth $x$, and this adds a term of the same order. With $r=R_0^2/z_m^2$ and the full disc potential, stationarity reads

$$2V_{bb}\,x(1-x)=\frac{\Delta\, r}{(1+r)^{3/2}} .$$

Step 1 holds unchanged, because it needs only a patch potential that does not depend on bias at fixed $z$. To leading order $r=2V_{bb}x/\Delta$. Carrying the expansion one order further gives

$$\frac{\delta}{V_{bb}}=3x-2x^2+\frac{3V_{bb}}{2\Delta}\,x^2+\dots$$

The finite radius thus works against the falling field, and at $\Delta=3V_{bb}/4$ the two quadratic terms cancel.

For an assumed depth $\Delta$ = 0.5 V, I solved the stationarity condition numerically at $n$ = 1.2. The disc then has a radius of 90.3 nm. Its lowering falls short of $3V_{bb}y$ by 2.71 mV, against 25.8 mV for a small disc. The corrections computed above for the fitted line therefore belong to small discs. They should not be applied to your data as they stand unless $\Delta$ is known to be large compared with $V_{bb}$.

**Image force.** The addition of the image-force lowering can be checked in the uniform field. Put the disc term $P/z^2$ and the image term $q/(16\pi\varepsilon_s z)$ into the same minimum. The total depth is then $x_t=1-1/n$. With $x_0=\Delta\phi_{\rm if}/(4V_{bb})$, the total lowering from the barrier without image force is

$$V_{bb}\left(3x_t+\frac{x_0^2}{x_t}\right),\qquad\text{whereas simple addition gives}\qquad V_{bb}\left(3x_t+x_0\right).$$

For $x_t\ge x_0$ simple addition places the barrier too low, by less than $\Delta\phi_{\rm if}/4$, which is 3.09 mV here.

For your evaluation I suggest two steps. Plot $\phi_{\rm eff}$ against $1/n$ and extrapolate to $1/n_{\rm if}$, which removes the larger of the two parts of the error found for small discs. Then repeat the fit with the diodes of highest $n$ left out. If $\Delta$ is the same for all diodes, the quadratic terms, from field and patch size alike, scale as $y^2$, so a shorter range in $y$ reduces their pull on the extrapolated barrier.